# The two-dimensional hydrogenic exciton: levels, line strengths and band-edge enhancement

**Question**

I am working through the exciton in an ideal two-dimensional semiconductor: an electron and a hole with parabolic masses, confined to a plane and attracting through $-e^2/(4\pi\epsilon_0\epsilon\rho)$. I am asked to show three things:

1. the ground state is bound by four effective Rydbergs;
2. the strengths of the bound absorption lines go as $(n-\tfrac12)^{-3}$;
3. at the band edge the continuum absorbs exactly twice as strongly as free pairs would.

I can write down the radial equation, but then I get stuck. One of its solutions goes as $\ln r$ at the origin. It is square integrable in two dimensions, so why may I drop it? I also don't see how to normalize the continuum states, or why the factor at the edge should be a finite number.

Finally, does any of this describe a real quantum well? I have in mind something like GaAs between AlGaAs barriers, 8 nm wide, with electron mass $0.067\,m_0$, in-plane hole mass $0.20\,m_0$ and $\epsilon=12.5$.

**Answer**

**Units and the quantity that light measures**

Let $\mu$ be the reduced mass, and measure the energy $E$ of relative motion from the free-pair edge of the two-dimensional system. Define

$$a=\frac{4\pi\epsilon_0\epsilon\hbar^2}{\mu e^2},\qquad \mathrm{Ry}=\frac{\hbar^2}{2\mu a^2}.$$

These are the Bohr radius and binding energy of the *bulk* exciton with the same mass and permittivity, so "four Rydbergs" is a comparison with three dimensions. From the definition of $a$, $e^2/(4\pi\epsilon_0\epsilon a)=\hbar^2/(\mu a^2)=2\,\mathrm{Ry}$. With $\rho=ar$ and $E=w\,\mathrm{Ry}$ the relative motion obeys

$$-\nabla^2\varphi-\frac{2}{r}\varphi=w\varphi. \tag{1}$$

Light carries negligible momentum, so it creates pairs $|\mathbf k,-\mathbf k\rangle$. An exciton state is $\sum_{\mathbf k}\varphi(\mathbf k)|\mathbf k,-\mathbf k\rangle$, with $\varphi(\boldsymbol\rho)=A^{-1/2}\sum_{\mathbf k}\varphi(\mathbf k)e^{i\mathbf k\cdot\boldsymbol\rho}$ in area $A$. If the transition is dipole allowed and its interband matrix element $p_{cv}$ does not depend on $\mathbf k$, the total matrix element is

$$p_{cv}\sum_{\mathbf k}\varphi(\mathbf k)=p_{cv}\sqrt A\,\varphi(\boldsymbol\rho=0).$$

By the golden rule, each state contributes a line of area proportional to $|\varphi(0)|^2$. I treat the slowly varying photon-energy prefactor of the absorption coefficient as constant. States of angular momentum $m\neq0$ behave as $r^{|m|}$ near the origin and are dark in this model, so the $s$ states suffice:

$$\varphi''+\frac1r\varphi'+\Big(\frac2r+w\Big)\varphi=0. \tag{2}$$

**Why the logarithm goes**

Normalizability does not exclude it; equation (1) does. In the plane $\nabla^2\ln r=2\pi\delta^2(\mathbf r)$, and nothing else in (1) can cancel that delta function, since $\ln r/r$ is an integrable singularity. The logarithmic function solves (2) for $r>0$ but fails (1) at $r=0$. It would belong to a Hamiltonian with an additional contact interaction.

**Bound levels**

Put $w=-\kappa^2$, $\kappa>0$, and $\varphi=e^{-\kappa r}f$. Then

$$\varphi'=e^{-\kappa r}(f_r-\kappa f),\qquad \varphi''=e^{-\kappa r}(f_{rr}-2\kappa f_r+\kappa^2f).$$

Inserting these in (2), the $\kappa^2f$ terms cancel. Multiplication by $r$ leaves

$$rf_{rr}+(1-2\kappa r)f_r+(2-\kappa)f=0.$$

With $x=2\kappa r$ we have $f_r=2\kappa f'$ and $f_{rr}=4\kappa^2f''$. Dividing by $2\kappa$,

$$xf''+(1-x)f'+Nf=0,\qquad N=\frac1\kappa-\frac12. \tag{3}$$

For $f=\sum_jc_jx^j$ with $c_0=1$, the coefficient of $x^j$ in (3) is $(j+1)^2c_{j+1}+(N-j)c_j=0$, so

$$c_{j+1}=\frac{j-N}{(j+1)^2}\,c_j .$$

If the series never ends, the ratio tends to $1/j$. Then $f$ grows as $e^x=e^{2\kappa r}$ up to a power, and $\varphi$ as $e^{+\kappa r}$. A bound state therefore needs $N=n-1$ with $n=1,2,\dots$, which gives $\kappa=1/(n-\tfrac12)$ and

$$\boxed{E_n=-\frac{\mathrm{Ry}}{(n-\frac12)^2}},\qquad E_1=-4\,\mathrm{Ry}.$$

The factor four can be seen from the ground-state form $e^{-\kappa r}$. In either dimension its kinetic energy is $\kappa^2$. In the plane

$$\Big\langle\frac1r\Big\rangle=\frac{\int e^{-2\kappa r}dr}{\int re^{-2\kappa r}dr}=2\kappa,$$

whereas in space the integrals are $\int re^{-2\kappa r}dr$ and $\int r^2e^{-2\kappa r}dr$, and the ratio is $\kappa$. The energies $\kappa^2-4\kappa$ and $\kappa^2-2\kappa$ have minima $-4$ at $\kappa=2$ and $-1$ at $\kappa=1$. Confinement to the plane puts more of the pair at small separation.

**Line strengths**

The recursion gives $c_j=(-1)^j\binom Nj/j!$, which is the Laguerre polynomial $L_N$, with $L_N(0)=1$. Normalization requires

$$1=|\varphi_n(0)|^2\,2\pi\int_0^\infty re^{-2\kappa r}L_N^2\,dr=|\varphi_n(0)|^2\frac{2\pi}{4\kappa^2}I_N,\qquad I_N=\int_0^\infty xe^{-x}L_N^2\,dx .$$

To find $I_N$, use the generating function

$$\sum_Nt^NL_N(x)=\frac{e^{-xt/(1-t)}}{1-t}.$$

It reproduces the coefficients above, because $t^j/(1-t)^{j+1}=\sum_N\binom Njt^N$. Multiply two such functions, with variables $t$ and $s$, by $xe^{-x}$ and integrate. The exponent is $-xq$ with

$$q=1+\frac t{1-t}+\frac s{1-s}=\frac{1-ts}{(1-t)(1-s)},$$

and $\int_0^\infty xe^{-qx}dx=1/q^2$. The result is

$$\frac{1}{(1-t)(1-s)\,q^2}=\frac{(1-t)(1-s)}{(1-ts)^2}=(1-t-s+ts)\sum_M(M+1)(ts)^M .$$

The coefficient of $t^Ns^N$ is $I_N=(N+1)+N=2N+1$. By (3), $2N+1=2/\kappa$, so $1=|\varphi_n(0)|^2\,\pi/\kappa^3$. With the unit of length restored,

$$\boxed{|\varphi_n(0)|^2=\frac{1}{\pi a^2(n-\frac12)^3}}.$$

**The continuum**

Now let $w=k^2$, so $k=\sqrt{E/\mathrm{Ry}}$. The algebra leading to (3) holds with $\kappa\to ik$. The regular solution with $\varphi(0)=1$ is

$$\varphi=e^{-ikr}M(\alpha,1,x),\qquad x=2ikr,\qquad \alpha=\frac12-\frac1{ik}=\frac12+\frac ik,$$

where $M$ is Kummer's function. Its standard large-argument form is

$$M(\alpha,1,x)\to\frac{(-x)^{-\alpha}}{\Gamma(1-\alpha)}+\frac{e^xx^{\alpha-1}}{\Gamma(\alpha)} .$$

Since $1-\alpha=\alpha^*$ and $x=(-x)^*$, the two terms become complex conjugates after multiplication by $e^{-ikr}$. Hence $\varphi$ is a real standing wave, with twice the modulus of one term as its amplitude. Writing $-x=2kr\,e^{-i\pi/2}$,

$$|(-x)^{-\alpha}|=\Big|e^{-\alpha(\ln2kr-i\pi/2)}\Big|=(2kr)^{-1/2}e^{-(\pi/2)\,\mathrm{Im}\,\alpha}=(2kr)^{-1/2}e^{-\pi/2k}.$$

The reflection formula $\Gamma(z)\Gamma(1-z)=\pi/\sin\pi z$ at $z=\tfrac12+i/k$ gives $|\Gamma(\alpha)|^2=\pi/\cosh(\pi/k)$. The squared amplitude is therefore $b/r$ with

$$b=4\cdot\frac{e^{-\pi/k}}{2k}\cdot\frac{\cosh(\pi/k)}{\pi}=\frac{2}{\pi k}\,e^{-\pi/k}\cosh\frac\pi k. \tag{4}$$

For the normalization, enclose the pair in a large disc of radius $R$. The average of $\cos^2$ is $\tfrac12$, so

$$\int|\varphi|^2d^2r\simeq2\pi\int_0^R\frac b{2r}\,r\,dr=\pi bR,$$

and the normalized state has $|\varphi(0)|^2=1/(\pi bR)$. The phase of the wave is $kr+k^{-1}\ln(2kr)+\delta(k)$. A hard wall makes it increase by $\pi$ from one level to the next, so the number of levels per unit $k$ is $R/\pi$ up to terms of relative order $(\ln R)/R$. With $dw=2k\,dk$, the optical weight per unit $w$ is

$$\frac{1}{\pi bR}\cdot\frac R\pi\cdot\frac1{2k}=\frac1{2\pi^2bk}.$$

The radius has dropped out. For free pairs $\varphi=J_0(kr)$, which is also 1 at the origin and has $b=2/(\pi k)$. Their weight is the constant $1/(4\pi)$: the familiar absorption step. The ratio at equal energy is the Sommerfeld factor

$$\boxed{S(E)=\frac{e^{\pi/k}}{\cosh(\pi/k)}=\frac{2}{1+e^{-2\pi\sqrt{\mathrm{Ry}/E}}}=1+\tanh\!\Big(\pi\sqrt{\mathrm{Ry}/E}\Big)}.$$

As $E\to0^+$ the exponential vanishes and $S\to2$. The level count $R/\pi$ requires $k^2R\gg\ln(2kR)$, so this derivation takes $R\to\infty$ at fixed $k$ and only then $k\to0$. The value 2 is not an artefact of that order: the next section reaches it from the bound side. For $E\gg\pi^2\,\mathrm{Ry}$, $S\simeq1+\pi\sqrt{\mathrm{Ry}/E}$, a slow return to the free value.

**Why the edge value is finite**

The bound lines give the same number from below. In units of the free step, $1/(4\pi a^2\mathrm{Ry})$ per unit energy, line $n$ has area

$$4\pi a^2\,\mathrm{Ry}\,|\varphi_n(0)|^2=\frac{4\,\mathrm{Ry}}{(n-\frac12)^3}.$$

For large $n$ the level spacing approaches $dE_n/dn=2\,\mathrm{Ry}/(n-\tfrac12)^3$. Area and spacing shrink with the same power, and their ratio is 2. Once the lines are too close to resolve, they form a plateau that joins the continuum without a jump.

**Numerical checks of the ideal model**

I diagonalized (1) in a hard-walled disc of radius $80a$ with a polynomial basis. The first four energies and origin densities agree with the boxed formulas to the five decimals printed. The lowest $p$ level lies at $-0.44444$ Ry, degenerate with $n=2$ but dark. Between 0.15 and 18 Ry, the continuum weight of the disc states differs from $S$ by at most $7\times10^{-6}$. Separately, integrating (2) outward at $E=0.0025$ Ry and reading off the amplitude gives $S=1.9999$.

**Your quantum well, taken as ideal**

The reduced mass is $\mu=0.067\times0.20/0.267=0.0502\,m_0$, which gives $a=13.18$ nm and $\mathrm{Ry}=4.370$ meV. Then:

- the binding is $4\times4.370=17.5$ meV, and $n=2$ lies $4.370/2.25=1.94$ meV below the edge;
- the $n=1$ line has area $4\times4.370\times8=140$ meV times the free step, against $4\times4.370/3.375=5.2$ meV for $n=2$; the ground state holds 95.1 % of all bound-line strength;
- $S$ is 1.994 at 5 meV above the edge, 1.90 at 20 meV and still 1.58 at 100 meV.

Close to the edge, the plateau shows up with modest broadening. The lines $n=2$ and $n=3$ are $1.942-0.699=1.24$ meV apart, while $n=3$ and $n=4$ are 0.34 meV apart. With a Gaussian width of 1.0 meV (full width at half maximum), the absorption at the edge is 2.015 free steps: 1.015 from bound lines and 1.000 from the continuum. At this width the plateau extends only about 0.3 meV below the edge; the absorption dips to about 1.5 near 0.9 meV below it, and $n=2$ remains a separate peak of height about 4.8. The "factor of two" in such a spectrum is thus half made of unresolved excitons.

**What finite thickness does**

An 8 nm well is not thin compared with $a=13.18$ nm. For a very thin layer, let $u=|z_e-z_h|/a$. The potential $-2/r$ becomes $-2/\sqrt{r^2+u^2}$, and the change is concentrated near $r=0$. To first order the binding falls by

$$|\varphi_1(0)|^2\,2\pi\int_0^\infty\!\Big(\frac2r-\frac2{\sqrt{r^2+u^2}}\Big)r\,dr=\frac8\pi\cdot4\pi\int_0^\infty\!\Big(1-\frac r{\sqrt{r^2+u^2}}\Big)dr=32\,u,$$

in Ry, because the last integral equals $u$. Averaging over the motion across the layer replaces $u$ by its mean. With all lengths across the well reduced a thousandfold at fixed $a$, diagonalization gives a slope of 31.80, within 1 % of 32.

For the actual well I took rough barriers of 250 meV for electrons and 130 meV for holes, and a heavy-hole mass of $0.35\,m_0$ across the layer, with the same masses in well and barriers. (Heavier barrier masses of 0.092, 0.40 and 0.11 for electron, heavy and light hole leave the binding at 9.8 meV, but lower the electron confinement energy and subband spacing quoted below by 3 to 4 meV and the heavy-light separation by about 1 meV.) The mean separation is then 2.25 nm, and the first-order loss would be $32\times2.254/13.18=5.47$ Ry, more than the whole binding. The expansion is useless here. Diagonalization with the Coulomb energy averaged over both confined densities, including the 5.2 % of the electron that leaks into the barriers, gives instead:

- a binding of 2.25 Ry, or 9.8 meV;
- $|\varphi_1(0)|^2$ reduced to 0.29 of its ideal value;
- an enhancement of 1.36 at 0.2 Ry above the edge, where the ideal $S$ is 2.00.

So the factor two belongs to the pure $1/r$ attraction in a plane. It is not a general property of layers: softening the attraction at short distance lowers it.

**Beside the real case**

Your parameters are rough typical values for GaAs wells, where measured heavy-hole exciton bindings are of order 10 meV. Zero thickness is the assumption that fails worst among those computed here: it moves the binding from 17.5 to 9.8 meV. The in-plane hole mass is poorly represented by one number, because it depends on wave number. Without heavy-light mixing it is about $0.11\,m_0$, for which the ideal binding would be 14.5 meV instead of 17.5. With mixing (four-band Luttinger model of this well) it is about 0.17 at the band top and 0.18 to 0.22 at wave numbers of 0.12 to 0.16 nm$^{-1}$, so 0.20 is a reasonable single value. The corrected binding uses only the lowest electron and heavy-hole subbands. The next ones lie 123 and 32 meV higher, but the small heavy-hole spacing does little harm. In a symmetric well, reflection across the layer prevents the Coulomb attraction from mixing the lowest pair state with one in which only the hole is raised to its second subband. Including higher subbands of both particles raises the binding by only about 0.1 meV. The heavy and light holes (the latter with mass $0.09\,m_0$ across the layer) are separated by only 19 meV, about twice the corrected binding, so their mixing within the exciton, which I have not solved, need not be negligible. I have also left out the difference in permittivity between well and barriers; a rough image-charge estimate with 11.6 in the barriers raises the corrected binding by about 0.8 meV. Nonparabolicity should matter less. The ideal kinetic energy is 1.2 % of a 1500 meV gap; the electron's confinement energy, about 45 meV, is 3 % of it and makes the in-plane electron mass somewhat heavier. A simple two-band estimate of that change raises the ideal binding by about 0.8 meV and the corrected one by about 0.3 meV.

Operating conditions matter as well. The thermal energy is 0.86 meV at 10 K but 25.9 meV at 300 K, well above the corrected binding, so at room temperature an exciton, once created, is easily ionized. That alone does not remove its absorption line. What decides whether a line is resolved is its width: the $n=1$ peak can survive a broadening that merges the closely spaced higher lines with the continuum.

An in-plane field $F$ adds $-fr$ on the downhill side, with $f=eFa/\mathrm{Ry}$. The top of $-2/r-fr$ lies at $r=\sqrt{2/f}$ and has height $-2\sqrt{2f}$. It reaches the level $w$ when $f=w^2/8$. Holding the level at its zero-field energy, this is 6.6 kV/cm for the ideal exciton and 2.1 kV/cm with the corrected binding. These are classical markers of the field scale, not fields at which the line is shown to vanish: tunnelling gives the line some width already below them, and I have not computed that width.

Finally, the corrected root-mean-square pair distance is 12.1 nm. Excitons therefore begin to overlap at a density of order $1/(\pi\langle\rho^2\rangle)\approx2\times10^{11}\ \mathrm{cm^{-2}}$, and the single-pair treatment needs densities well below this. The numerical output below lists most of the values used here.

## Computed values

```
electron mass, in-plane hole mass (m0): 0.067, 0.20
relative permittivity: 12.5; well width: 8.0 nm
barriers, electron and hole: 250, 130 meV
hole masses along z, heavy and light (m0): 0.35, 0.09
reduced mass: 0.05019 m0
effective Bohr radius a: 13.18 nm
effective Rydberg Ry: 4.370 meV
Ideal 2D lines, from diagonalization:
 n=1: E = -4.00000 Ry = -17.481 meV; pi a^2 |phi(0)|^2 = 8.00000; area = 139.84 meV x free step
 n=2: E = -0.44444 Ry = -1.942 meV; pi a^2 |phi(0)|^2 = 0.29630; area = 5.18 meV x free step
 n=3: E = -0.16000 Ry = -0.699 meV; pi a^2 |phi(0)|^2 = 0.06400; area = 1.12 meV x free step
 n=4: E = -0.08163 Ry = -0.357 meV; pi a^2 |phi(0)|^2 = 0.02332; area = 0.41 meV x free step
lowest p level (dark): -0.44444 Ry
share of n=1 in all bound-line strength: 95.1 %
S by outward integration at E = 0.0025 Ry: 1.9999
largest error of S in disc test, 0.15-18 Ry: 6.9e-06
S at 5 meV above the edge: 1.9944
S at 20 meV above the edge: 1.8993
S at 100 meV above the edge: 1.5762
ideal rms pair distance: 8.07 nm
Effects left out of the ideal model:
mean |z_e - z_h|: 2.254 nm
electron probability in barriers: 5.2 %
thin-layer slope of binding loss: 31.80 Ry per (sep/a)
first-order binding loss at full width: 5.47 Ry
binding with finite thickness: 2.253 Ry = 9.85 meV
n=1 strength, finite thickness / ideal: 0.292
enhancement at 0.2 Ry, finite thickness: 1.361
rms pair distance, finite thickness: 12.14 nm
ideal binding with hole mass 0.11 m0: 14.50 meV
electron subband spacing: 123.2 meV
heavy-hole subband spacing: 32.3 meV
heavy-light hole separation: 19.1 meV
ideal kinetic energy / gap of 1500 meV: 1.17 %
kT at 10 K: 0.86 meV
kT at 300 K: 25.85 meV
edge absorption / free step, FWHM 1.0 meV: 2.015 (lines 1.015, continuum 1.000)
barrier-removing field, ideal n=1: 6.63 kV/cm
same, finite thickness: 2.10 kV/cm
overlap density 1/(pi <rho^2>), finite thickness: 2.16e+11 cm^-2
```
